# Finite-angle rotation of one moment in a ferromagnetic chain: test program

```python
"""Energy of rotating one moment by theta in an infinite ferromagnetic chain.

Result under test (fixed Fermi energy, zero temperature, u = 1 - cos(theta)):
    dOmega = -(1/pi) * integral_0^inf ln|1 + u X(E_F + i y)| dy
    X = (Delta/2) (G_d - G_u - Delta G_u G_d)
G_u, G_d : on-site Green functions of the unrotated chain, spin up and down
t        : hopping strength (matrix element -t);  Delta : exchange splitting
Spin-up level -Delta/2, spin-down level +Delta/2.  Energies in hartree.
The formula is checked against determinants, inverses and eigenvalues of rings.
"""
import numpy as np
from scipy.constants import physical_constants

HARTREE_MEV = physical_constants["Hartree energy in eV"][0] * 1000.0
t = 0.02
Delta = 0.20
E_F = -Delta / 2

STEP = 0.02
LOG_GRID = np.arange(-30.0, 30.0 + STEP / 2, STEP)
Y = t * np.exp(LOG_GRID)          # heights above the real energy axis


def green_and_hybridization(w):
    """On-site Green function and hybridization; w is energy minus level."""
    root = np.sqrt(w - 2 * t + 0j) * np.sqrt(w + 2 * t + 0j)
    return 1 / root, 4 * t**2 / (w + root)


def x_function(z, split):
    """X in its cancellation-free form (Delta/2) G_u G_d (Lam_d - Lam_u)."""
    g_up, lam_up = green_and_hybridization(z + split / 2)
    g_dn, lam_dn = green_and_hybridization(z - split / 2)
    return split / 2 * g_up * g_dn * (lam_dn - lam_up)


def integrate(values):
    """Integral over y from 0 to infinity, trapezoid rule in ln(y)."""
    return STEP * np.sum(values * Y)


def lloyd_energy(theta, split=Delta, fermi=E_F):
    u = 1 - np.cos(theta)
    x = x_function(fermi + 1j * Y, split)
    log_abs = 0.5 * np.log1p(2 * u * x.real + u**2 * np.abs(x)**2)
    return -integrate(log_abs) / np.pi


def expansion(split=Delta, fermi=E_F):
    x = x_function(fermi + 1j * Y, split)
    return (-integrate(x.real) / np.pi,
            integrate((x**2).real) / (2 * np.pi))


def displaced_charge(theta):
    """Change of electron number at fixed Fermi energy, from the phase."""
    d = 1 + (1 - np.cos(theta)) * x_function(E_F + 1j * Y[::-1], Delta)
    return -np.unwrap(np.angle(d))[-1] / np.pi


def hopping_ring(length):
    h = np.zeros((length, length))
    i = np.arange(length)
    h[i, (i + 1) % length] = -t
    h[(i + 1) % length, i] = -t
    return h


def spin_ring(length, theta):
    hop = hopping_ring(length)
    angles = np.zeros(length)
    angles[0] = theta
    along = np.diag(-Delta / 2 * np.cos(angles))
    across = np.diag(-Delta / 2 * np.sin(angles))
    return np.block([[hop + along, across], [across, hop - along]])


def spinless_ring(length, theta):
    h = hopping_ring(length)
    h[0, :] *= np.cos(theta / 2)
    h[:, 0] *= np.cos(theta / 2)
    return h


def ring_changes(builder, angles, lengths=(302, 602)):
    """Fixed-number energy changes: largest ring, and 1/L extrapolation."""
    table = []
    for length in lengths:
        count = length // 2
        energy = [np.sum(np.linalg.eigvalsh(builder(length, a))[:count])
                  for a in [0.0] + list(angles)]
        table.append(np.array(energy[1:]) - energy[0])
    l1, l2 = lengths
    return table[1], (l2 * table[1] - l1 * table[0]) / (l2 - l1)


def strong_exchange_energy(theta):
    """Closed form for Delta -> infinity, Fermi energy at up-band centre."""
    c, s, cos = np.cos(theta / 2)**2, np.sin(theta / 2)**2, np.cos(theta)
    if c < 1e-12:
        ck = 0.0
    elif abs(cos) < 1e-9:
        ck = 1.0
    elif cos > 0:
        ck = c * np.arccos(s / c) / np.sqrt(cos)
    else:
        ck = c * np.arccosh(s / c) / np.sqrt(-cos)
    return 2 * t / np.pi * (np.pi / 2 - ck)


# Test 1: determinant ratio and pair sum from explicit ring matrices
z_test = E_F + 0.3 * t + 0.5j * t
size = 202
one = np.eye(2 * size)
for deg in (50, 130, 180):
    th = np.radians(deg)
    sign1, log1 = np.linalg.slogdet(z_test * one - spin_ring(size, th))
    sign0, log0 = np.linalg.slogdet(z_test * one - spin_ring(size, 0.0))
    ratio = sign1 / sign0 * np.exp(log1 - log0)
    formula = 1 + (1 - np.cos(th)) * x_function(z_test, Delta)
    assert abs(ratio - formula) < 1e-8
hop = hopping_ring(size)
unit = np.eye(size)
inv_up = np.linalg.inv((z_test + Delta / 2) * unit - hop)
inv_dn = np.linalg.inv((z_test - Delta / 2) * unit - hop)
pair_sum = Delta**2 / 2 * np.sum(inv_up[0, 1:] * inv_dn[1:, 0])
local_x = Delta / 2 * (inv_dn[0, 0] - inv_up[0, 0]
                       - Delta * inv_up[0, 0] * inv_dn[0, 0])
assert abs(pair_sum - x_function(z_test, Delta)) < 1e-8
assert abs(local_x - x_function(z_test, Delta)) < 1e-8

# Test 2: energy against diagonalized rings with fixed electron number.
# The tolerance covers the 1/L^2 remainder of the extrapolation.
A1, A2 = expansion()
ring_deg = [10, 60, 90, 120, 180]
ring_rad = np.radians(ring_deg)
ring_raw, ring_lim = ring_changes(spin_ring, ring_rad)
for th, value in zip(ring_rad, ring_lim):
    assert abs(value - lloyd_energy(th)) < 3e-4 * t
u_small = 1 - np.cos(ring_rad[0])
assert abs(ring_lim[0] / u_small / (A1 + A2 * u_small) - 1) < 0.01

# Test 3: displaced charge equals minus the slope in the Fermi energy
for deg in (90, 180):
    th = np.radians(deg)
    h = 1e-3 * t
    slope = (lloyd_energy(th, fermi=E_F + h)
             - lloyd_energy(th, fermi=E_F - h)) / (2 * h)
    assert abs(displaced_charge(th) + slope) < 1e-4

# Test 4: strong-exchange closed form against a spinless ring with two
# weakened bonds, and its leading 1/Delta correction against the integral.
# The correction -u t^2/Delta needs t/Delta << cos(theta/2)^2. It fails near
# 180 degrees, where the leading correction is -3 t^2/Delta.
limit_deg = [60, 90, 120, 180]
_, spinless = ring_changes(spinless_ring, np.radians(limit_deg))
for deg, value in zip(limit_deg, spinless):
    assert abs(value - strong_exchange_energy(np.radians(deg))) < 3e-4 * t
big = 1000 * t
for deg in (60, 90, 120, 150):
    th = np.radians(deg)
    correction = -(1 - np.cos(th)) * t**2 / big
    found = lloyd_energy(th, big, -big / 2) - strong_exchange_energy(th)
    assert abs(found / correction - 1) < 0.05

# Worked example
mh = 1000.0
print(f"hopping t = {t:.3f} hartree")
print(f"splitting Delta = {Delta:.3f} hartree")
print(f"Fermi energy = {E_F:.3f} hartree")
print(f"up band: {-Delta/2-2*t:.3f} to {-Delta/2+2*t:.3f} hartree")
print(f"down band: {Delta/2-2*t:.3f} to {Delta/2+2*t:.3f} hartree")
x0 = x_function(E_F + 1j * Y[0], Delta)
print(f"X at Fermi energy = {x0.real:.5f} {x0.imag:+.5f} i (no unit)")
print(f"A1 = {A1*mh:.4f} mhartree = {A1*HARTREE_MEV:.2f} meV")
print(f"A2 = {A2*mh:.4f} mhartree")
print(f"A2/A1 = {A2/A1:.4f} (no unit)")
x_max = np.max(np.abs(x_function(E_F + 1j * Y, Delta)))
print(f"max |X| on the vertical line = {x_max:.5f} (no unit)")
if 1 / x_max < 2:
    print("series guaranteed below theta = "
          f"{np.degrees(np.arccos(1 - 1/x_max)):.1f} degrees")
print("theta/deg | exact | A1 u | A1 u + A2 u^2 (mhartree) | departure/%")
for deg in (30, 60, 90, 120, 150, 180):
    th = np.radians(deg)
    u = 1 - np.cos(th)
    exact = lloyd_energy(th)
    print(f"{deg:4d} | {exact*mh:.4f} | {A1*u*mh:.4f} | "
          f"{(A1*u+A2*u*u)*mh:.4f} | {100*(exact/(A1*u)-1):.2f}")
print(f"exact at 180 deg = {lloyd_energy(np.pi)*HARTREE_MEV:.2f} meV")
print("ring check: theta/deg | L=602 | 1/L extrapolated (mhartree)")
for deg, raw, lim in zip(ring_deg, ring_raw, ring_lim):
    print(f"{deg:4d} | {raw*mh:.4f} | {lim*mh:.4f}")
print(f"exact at 10 deg = {lloyd_energy(ring_rad[0])*mh:.4f} mhartree")
for deg in (90, 180):
    print(f"displaced charge at {deg} deg = "
          f"{displaced_charge(np.radians(deg)):.4f} electrons")
print("strong exchange: theta/deg | limit | limit - u t^2/Delta (mhartree; fails near reversal)")
for deg in (60, 90, 120, 180):
    th = np.radians(deg)
    lim = strong_exchange_energy(th)
    print(f"{deg:4d} | {lim*mh:.4f} | "
          f"{(lim-(1-np.cos(th))*t**2/Delta)*mh:.4f}")
print("Delta/t | A1 (mhartree) | exact at 180 deg (mhartree) | departure/%")
for ratio in (5, 10, 20, 100):
    split = ratio * t
    a1, _ = expansion(split, -split / 2)
    exact = lloyd_energy(np.pi, split, -split / 2)
    print(f"{ratio:4d} | {a1*mh:.4f} | {exact*mh:.4f} | "
          f"{100*(exact/(2*a1)-1):.2f}")
dep_limit = 100 * (strong_exchange_energy(np.pi) / (2 * t / np.pi) - 1)
print(f"departure at 180 deg for infinite Delta = {dep_limit:.2f} %")
print("all good")
```

It prints:

```
hopping t = 0.020 hartree
splitting Delta = 0.200 hartree
Fermi energy = -0.100 hartree
up band: -0.140 to -0.060 hartree
down band: 0.060 to 0.140 hartree
X at Fermi energy = -0.51031 -0.05155 i (no unit)
A1 = 4.7815 mhartree = 130.11 meV
A2 = 0.5942 mhartree
A2/A1 = 0.1243 (no unit)
max |X| on the vertical line = 0.51291 (no unit)
series guaranteed below theta = 161.7 degrees
theta/deg | exact | A1 u | A1 u + A2 u^2 (mhartree) | departure/%
  30 | 0.6516 | 0.6406 | 0.6513 | 1.72
  60 | 2.5585 | 2.3908 | 2.5393 | 7.01
  90 | 5.5602 | 4.7815 | 5.3757 | 16.28
 120 | 9.3000 | 7.1723 | 8.5093 | 29.67
 150 | 12.7974 | 8.9225 | 10.9915 | 43.43
 180 | 14.0588 | 9.5631 | 11.9399 | 47.01
exact at 180 deg = 382.56 meV
ring check: theta/deg | L=602 | 1/L extrapolated (mhartree)
  10 | 0.0728 | 0.0728
  60 | 2.5585 | 2.5584
  90 | 5.5605 | 5.5601
 120 | 9.3024 | 9.2997
 180 | 14.1250 | 14.0588
exact at 10 deg = 0.0728 mhartree
displaced charge at 90 deg = 0.0334 electrons
displaced charge at 180 deg = 0.5628 electrons
strong exchange: theta/deg | limit | limit - u t^2/Delta (mhartree; fails near reversal)
  60 | 3.3762 | 2.3762
  90 | 7.2676 | 5.2676
 120 | 12.0648 | 9.0648
 180 | 20.0000 | 16.0000
Delta/t | A1 (mhartree) | exact at 180 deg (mhartree) | departure/%
   5 | 3.6888 | 8.4451 | 14.47
  10 | 4.7815 | 14.0588 | 47.01
  20 | 5.4848 | 17.0075 | 55.04
 100 | 6.1715 | 19.4001 | 57.17
departure at 180 deg for infinite Delta = 57.08 %
all good
```
